# Output Powers from the Two Facets of a Fabry-Perot Laser

## Problem

A Fabry-Perot laser is pumped uniformly along its length $L$ and runs steadily, well above threshold. Its front facet, at $z=0$, reflects a fraction $R_1=0.3$ of the power that strikes it from inside. Its rear facet, at $z=L$, reflects $R_2=0.9$. Neither mirror absorbs or scatters light, so the transmitted fractions are $1-R_1$ and $1-R_2$.

(a) Find the ratio $P_1/P_2$ of the power leaving the front facet to the power leaving the rear facet.

(b) Uniform pumping does not guarantee uniform gain, because intense light depletes the gain. Does this alter the ratio?

(c) For $L=300$ µm and a total output of 10 mW, find the power leaving and the power striking each facet.

## First estimate by scaling

The power leaving a facet is its transmission times the power striking it. If the light filled the cavity evenly, equal powers would strike the two mirrors, and the outputs would scale as the transmissions:

$$\frac{P_1}{P_2}\sim\frac{1-R_1}{1-R_2}=\frac{0.7}{0.1}=7 .$$

The quality of this estimate can itself be judged. After one round trip the mirrors have kept a fraction $R_1R_2=0.27$ of the light. In the steady state the medium must make this good by a factor $1/0.27\approx3.7$ per round trip, or $\sqrt{3.7}\approx1.9$ per pass. A travelling wave therefore nearly doubles between the mirrors, and the assumption of even filling can be wrong by a factor of that order. The estimate says that the front facet emits several times more than the rear one, but it does not fix the number.

## Exact solution of the two-wave model

Let $P_+(z)$ be the power travelling towards the rear facet and $P_-(z)$ the power travelling towards the front facet. Both are positive. Let $g$ be the net power gain per unit length, that is, the modal gain of the medium minus the internal loss. It is taken to be the same for both directions, and spontaneous emission into the waves is neglected. Then

$$\frac{dP_+}{dz}=gP_+,\qquad \frac{dP_-}{dz}=-gP_- .$$

The second equation has a minus sign because $P_-$ grows towards smaller $z$. At the mirrors,

$$P_+(0)=R_1P_-(0),\qquad P_-(L)=R_2P_+(L),$$

and the outputs are

$$P_1=(1-R_1)P_-(0),\qquad P_2=(1-R_2)P_+(L).$$

**Uniform gain.** Light reflected at the front grows by $e^{gL}$ on its way to the rear, and light reflected at the rear grows by the same factor on its way back:

$$P_+(L)=R_1P_-(0)\,e^{gL},\qquad P_-(0)=R_2P_+(L)\,e^{gL}.$$

Multiplying these relations and cancelling $P_+(L)P_-(0)$, which is not zero, gives the threshold condition

$$R_1R_2e^{2gL}=1,\qquad g=\frac{1}{2L}\ln\frac{1}{R_1R_2}.$$

Dividing the second relation by the first cancels the exponentials instead:

$$\frac{P_-(0)}{P_+(L)}=\frac{R_2P_+(L)}{R_1P_-(0)}
\quad\Rightarrow\quad
\left[\frac{P_-(0)}{P_+(L)}\right]^2=\frac{R_2}{R_1}.$$

The powers are positive, so the positive root applies. Multiplying by the ratio of transmissions yields

$$\boxed{\frac{P_1}{P_2}=\frac{1-R_1}{1-R_2}\sqrt{\frac{R_2}{R_1}}}$$

For the given mirrors,

$$\frac{P_1}{P_2}=7\times\sqrt{3}=7\times1.732=12.12 .$$

This answers (a): the weaker mirror emits about 12 times more power.

**Non-uniform gain.** Now let $g$ depend on $z$ in any way, while remaining the same for both directions at each point. By the product rule,

$$\frac{d(P_+P_-)}{dz}=(gP_+)P_-+P_+(-gP_-)=0 .$$

The product $P_+P_-$ is therefore the same at both ends. Using the mirror conditions there,

$$R_1P_-(0)^2=R_2P_+(L)^2,$$

which is the relation found for uniform gain. The answer to (b) is that depletion of the gain leaves the ratio unchanged within this model, in which the gain varies slowly on the scale of a wavelength. Depletion at the crests of the standing wave lies outside the model and is treated in the last section. The threshold condition then fixes only the integral of the gain, $\int_0^L g\,dz=\tfrac12\ln[1/(R_1R_2)]$, and not its profile.

## Powers in the cavity

With $L=0.0300$ cm, the uniform net gain is

$$g=\frac{\ln(1/0.27)}{2\times0.0300\ \text{cm}}=21.82\ \text{cm}^{-1},$$

and the gain factor for one pass is $e^{gL}=1/\sqrt{0.27}=1.9245$. Since $P_1+P_2=10$ mW and $P_1=12.124\,P_2$,

$$P_2=\frac{10\ \text{mW}}{13.124}=0.762\ \text{mW},\qquad P_1=9.238\ \text{mW}.$$

The front facet delivers 92.4 % of the output. Dividing each output by its transmission gives the powers striking the mirrors:

$$P_-(0)=\frac{9.238}{0.7}=13.197\ \text{mW},\qquad P_+(L)=\frac{0.762}{0.1}\approx7.62\ \text{mW}.$$

These numbers can be followed around the cavity. The front mirror returns $0.3\times13.197=3.959$ mW, which one pass amplifies to $3.959\times1.9245=7.62$ mW. The rear mirror returns 6.857 mW, which grows to 13.20 mW. The wave that strikes the front has just come from a good reflector and starts its pass strong. The wave that strikes the rear has come from a poor reflector and starts weak. This is why more light strikes the weaker mirror.

Energy conservation gives a further check. Subtracting the propagation equations gives $d(P_+-P_-)/dz=g(P_++P_-)$, and integrating from 0 to $L$ gives

$$\int_0^L g(P_++P_-)\,dz=[P_+(L)-P_-(L)]+[P_-(0)-P_+(0)]=P_2+P_1 .$$

For uniform gain the integral is $(e^{gL}-1)[P_+(0)+P_-(L)]$. The forward wave gains $0.9245\times3.959=3.66$ mW and the backward wave gains $0.9245\times6.857=6.34$ mW. Their sum is 10.00 mW, the total output. The ratio 7 fails this check: it puts 12.5 mW on each mirror, and the integral becomes $0.9245\times(3.75+11.25)=13.87$ mW.

## Comparison of estimate and solution

The scaling estimate of 7 is 42 % below the solution of 12.12. The missing factor is $\sqrt{R_2/R_1}=1.73$, the ratio of the powers striking the mirrors, and it lies within the factor of about 1.9 allowed for at the start.

The estimate becomes good when both mirrors reflect strongly. Put $T_i=1-R_i$, with both $T_i\ll1$. To first order,

$$\sqrt{\frac{R_2}{R_1}}=\sqrt{\frac{1-T_2}{1-T_1}}\approx\left(1-\frac{T_2}{2}\right)\left(1+\frac{T_1}{2}\right)\approx1+\frac{T_1-T_2}{2}.$$

The correction vanishes as both transmissions go to zero, because little gain per pass is then needed and each wave is nearly even. Here $T_1=0.7$ is not small, and the expansion would give 1.3 instead of 1.73.

In the opposite limit, $R_1\to0$ at fixed $R_2$, the estimate tends to the finite value $1/(1-R_2)$, whereas the solution grows as $1/\sqrt{R_1}$. That growth cannot be followed indefinitely: the required gain also rises without limit, and with very little feedback the neglect of spontaneous emission fails.

The solution can also be written as $f(R_1)/f(R_2)$ with $f(R)=R^{-1/2}-R^{1/2}$. Both terms of $f$ decrease as $R$ increases, so in this model the mirror with the lower reflectivity emits more, and equal mirrors emit equally.

## Waves instead of powers

The two waves interfere, yet the derivation treated their powers separately. This was tested with the scalar wave equation in one dimension, allowing only outgoing waves outside the laser. A slab of index 3.422 in air has the required front reflectivity of 0.3. Two pairs of quarter-wave layers, with indices 1.450 and 2.646, supply the rear reflectivity of 0.9. The ratio of outgoing fluxes was 12.124 for uniform gain. With the slab divided into three equal sections whose net gains stood in the proportion $3:1:-1$, so that the last one absorbed, it was 12.125. The test required agreement with the formula to within 0.3 %.

## What a real device changes

The reflectivities and length are rough typical values for an InP-based ridge laser at 1550 nm with a cleaved front facet and a coated rear facet. The further inputs below are also rough: an internal loss of 15 cm⁻¹ and a saturation power $P_s=5$ mW, the total guided power at which the modal gain falls to half its unsaturated value. The total output is held at 10 mW throughout.

**Saturation.** The guided power $P_++P_-$ is $13.197+3.959=17.16$ mW at the front. Its minimum, where the two waves are equal, is $2\sqrt{P_+P_-}=2\sqrt{0.3}\times13.197=14.46$ mW. With uniform pumping, the calculated modal gain accordingly varies from 33.7 cm⁻¹ at the front to 38.4 cm⁻¹ at that minimum. The output ratio remains 12.124, as the product rule requires.

**Spontaneous emission.** Suppose that each wave receives an extra power $s$ per unit length:

$$\frac{dP_+}{dz}=gP_++s,\qquad\frac{dP_-}{dz}=-gP_--s .$$

Then $d(P_+P_-)/dz=s(P_--P_+)$, and the product is no longer constant. A rough estimate takes $s$ as the modal gain times an inversion factor of 2, the photon energy of 0.800 eV and the whole gain bandwidth of 10 THz, as if all this light fed the lasing mode. The calculated ratio falls by 0.011 %. The shift is proportional to $s$, so a source several times stronger, which a broader spontaneous spectrum could supply, would still leave it below 0.1 %. It falls because $P_-$ exceeds $P_+$ over most of the cavity, so the product rises towards the rear.

**Standing-wave grating.** Interference adds $2\sqrt{P_+P_-}\cos(2\beta z)$ to the local power, where $\beta=2\pi n/\lambda$ and $n=3.422$. The gain is depleted more at the crests, by a relative amount $2\sqrt{P_+P_-}/(P_sD)$ to first order. The damping factor is

$$D=1+\frac{P_++P_-}{P_s}+(2\beta\ell)^2,$$

where $\ell$ is the carrier diffusion length. For $\ell=1$ µm, $(2\beta\ell)^2\approx770$, so diffusion nearly erases the grating. What remains takes equal power from both waves and acts like a negative $s$. The calculated ratio rises by 0.06 %. The accompanying grating in refractive index is left out; it is in phase with the intensity pattern and to first order moves no power between the waves. This carrier-density grating is weak only because of diffusion. With the other inputs unchanged and the grating treated beyond first order, the ratio rises by about 0.6 % for $\ell=0.3$ µm, about 11 % for $\ell=0.05$ µm and about 25 %, to roughly 15, with no diffusion at all. All these figures assume a single longitudinal mode. A strong grating lets neighbouring modes lase as well, and their gratings partly cancel. Take a parabolic gain spectrum 10 THz wide and neglect beating between the modes. The rise with no diffusion is then about 5 % when three modes are allowed and about 2 % when seven are; for $\ell=0.05$ µm it is about 3 % and 1 %. In a gain medium whose carriers diffuse little, depletion does change the ratio, by an amount that depends on how many modes lase. Fast gain compression, left out above, writes a further grating that diffusion over 1 µm does not erase. For rough compression factors of $0.5$ to $3\times10^{-17}$ cm³ and a mode area near 1.25 µm², it raises the single-mode shift at $\ell=1$ µm from 0.06 % to between 0.15 % and 0.6 %.

**Coating loss.** For $\ell=1$ µm and the loss assumed here, this is the largest of the effects considered. If the rear coating loses 1 % of the incident power while $R_2$ stays at 0.9, its transmission falls from 0.10 to 0.09. The powers striking the mirrors keep their ratio, and

$$\frac{P_1}{P_2}=\frac{0.70}{0.09}\sqrt3=13.47,$$

which is 11 % above the lossless value. An error in $R_2$ matters as much. For lossless mirrors,

$$\frac{d\ln(P_1/P_2)}{dR_2}=\frac{1}{1-R_2}+\frac{1}{2R_2}=10+0.56\approx10.6,$$

so a change of 0.01 in $R_2$ shifts the ratio by roughly 11 %. For a real device with mirrors like these, "about 12" is therefore as precise as the result deserves unless both mirrors are known well. The rear coating must be known to much better than one percentage point. The front facet matters too: $d\ln(P_1/P_2)/dR_1=-1/(1-R_1)-1/(2R_1)\approx-3.1$, so $R_1=0.27$ or $0.33$ instead of $0.30$ shifts the ratio by about $+10$ % or $-9$ %.

## Computed results

```
INPUTS
front and rear reflectivity: 0.30, 0.90
cavity length: 300 um
wavelength: 1550 nm
photon energy: 0.800 eV
internal loss: 15.0 /cm
total output power: 10.0 mW
saturation power: 5.0 mW
carrier diffusion length: 1.0 um
inversion factor: 2.0
gain bandwidth: 10 THz
RESULT
transmission ratio alone: 7.000
ratio of powers striking the mirrors: 1.7321
output ratio front/rear: 12.124
EXAMPLE, UNIFORM GAIN
mirror loss = net gain: 21.82 /cm
modal gain at threshold: 36.82 /cm
single-pass power gain factor: 1.9245
front output: 9.238 mW
rear output: 0.762 mW
front share of output: 92.38 %
power striking front mirror: 13.197 mW
power striking rear mirror: 7.619 mW
power reflected at front: 3.959 mW
power reflected at rear: 6.857 mW
power generated in cavity, by integration: 10.000 mW
WAVE-EQUATION TEST
slab index giving the front reflectivity: 3.422
stack indices, low and high: 1.450, 2.646
output ratio, uniform gain: 12.124
output ratio, gain weights 3, 1, -1: 12.125
NEGLECTED EFFECTS
saturated modal gain, lowest: 33.73 /cm
saturated modal gain, highest: 38.41 /cm
output ratio with saturation: 12.124
ratio change from spontaneous emission: -0.0113 %
ratio change from standing-wave grating: 0.0596 %
assumed rear coating loss: 1.0 % of incident power
output ratio with rear coating loss: 13.472
ratio change from rear coating loss: 11.11 %
```
